# Debugging a numerical check: RPA, Tamm-Dancoff and exact excitation energies in the Lipkin model

```python
# Lipkin model: H = eps*Jz - (V/2)*(J+^2 + J-^2), N fermions in two N-fold levels.
# Result under test: with chi = V*(N-1)/eps < 1 the collective RPA frequency is
# eps*sqrt(1-chi^2), Tamm-Dancoff (TDA) gives eps, and the exact gap tends to
# the RPA value when N grows at fixed chi. The leading error is
# eps*chi^2*(3-2s)/(s^2*(N-1)), s = sqrt(1-chi^2).
# n = number of particles in the upper level. All energies are in units of eps.
import numpy as np
from scipy.linalg import eigh_tridiagonal, expm


def ladder(N, n):
    """Matrix element <n+1|J+|n> for J = N/2, m = n - N/2."""
    J = N / 2
    m = n - J
    return np.sqrt(J * (J + 1) - m * (m + 1))


def parity_block(N, chi, parity):
    """Diagonal and off-diagonal of H + N/2 for even (0) or odd (1) n."""
    n = np.arange(parity, N + 1, 2).astype(float)
    V = chi / (N - 1)
    off = -0.5 * V * ladder(N, n[:-1]) * ladder(N, n[:-1] + 1)
    return n, off


def dense_block(N, chi, parity):
    d, e = parity_block(N, chi, parity)
    return np.diag(d) + np.diag(e, 1) + np.diag(e, -1)


def lowest(N, chi, parity):
    if N < 20:
        return np.linalg.eigvalsh(dense_block(N, chi, parity))[0]
    d, e = parity_block(N, chi, parity)
    return eigh_tridiagonal(d, e, eigvals_only=True,
                            select='i', select_range=(0, 0))[0]


def exact_gap(N, chi):
    return lowest(N, chi, 1) - lowest(N, chi, 0)


def rpa(chi):
    return np.sqrt(1 - chi**2)


def slope(chi):
    s = rpa(chi)
    return chi**2 * (3 - 2 * s) / s**2


chi = 0.6
s = rpa(chi)

# --- Explicit fermions, N = 4: RPA matrices from double commutators ---
Nf = 4
modes = 2 * Nf
lower_op = np.array([[0., 1.], [0., 0.]])
sign_op = np.diag([1., -1.])
a = []
for k in range(modes):
    op = np.eye(1)
    for j in range(modes):
        factor = sign_op if j < k else (lower_op if j == k else np.eye(2))
        op = np.kron(op, factor)
    a.append(op)
down, up = a[:Nf], a[Nf:]
Vf = chi / (Nf - 1)
H = sum(0.5 * (u.T @ u - d.T @ d) for u, d in zip(up, down))
pair = np.zeros_like(H)
for p in range(Nf):
    for q in range(Nf):
        pair += up[p].T @ up[q].T @ down[q] @ down[p]
H = H - 0.5 * Vf * (pair + pair.T)
hf = np.zeros(2**modes)
hf[0] = 1.0
for d in down:
    hf = d.T @ hf
Q = [down[q].T @ up[p] for p in range(Nf) for q in range(Nf)]


def double_commutators(inner):
    """<HF|[Q_i, [H, inner_j]]|HF> for all i, j."""
    M = np.zeros((len(Q), len(inner)))
    for j, R in enumerate(inner):
        C = H @ R - R @ H
        for i, q in enumerate(Q):
            M[i, j] = (hf @ q) @ (C @ hf) - (hf @ C) @ (q @ hf)
    return M


A = double_commutators([q.T for q in Q])
B = -double_commutators(Q)
assert np.allclose(A, np.eye(Nf**2), atol=1e-12)
collective = np.eye(Nf).ravel() / np.sqrt(Nf)
A_coll = collective @ A @ collective
B_coll = collective @ B @ collective
assert np.allclose(B @ collective, -chi * collective, atol=1e-12)
w_all = np.linalg.eigvals(np.block([[A, B], [-B, -A]]))
assert np.max(np.abs(w_all.imag)) < 1e-7
w_pos = np.sort(w_all.real[w_all.real > 0])
assert len(w_pos) == Nf**2
assert abs(w_pos[0] - s) < 1e-7
assert np.allclose(w_pos[1:], np.sqrt(1 - Vf**2), atol=1e-7)

# The quasispin levels must occur in the full N-particle fermion spectrum.
number = np.diag(sum(op.T @ op for op in a))
sector = np.where(np.abs(number - Nf) < 1e-9)[0]
full = np.linalg.eigvalsh(H[np.ix_(sector, sector)]) + Nf / 2
for parity in (0, 1):
    for level in np.linalg.eigvalsh(dense_block(Nf, chi, parity)):
        assert np.min(np.abs(full - level)) < 1e-10
assert abs(full[0] - lowest(Nf, chi, 0)) < 1e-10

# --- Energy of a rotated determinant and its stability ---
Nr = 10
Jp = np.diag(ladder(Nr, np.arange(Nr).astype(float)), -1)
Jz = np.diag(np.arange(Nr + 1) - Nr / 2)
for c in (0.6, 1.2):
    Hr = Jz - 0.5 * c / (Nr - 1) * (Jp @ Jp + Jp.T @ Jp.T)

    def energy(theta):
        v = expm(0.5 * theta * (Jp - Jp.T))[:, 0]
        return v @ Hr @ v
    for t in (0.3, 1.0, 2.0):
        formula = -Nr / 2 * (np.cos(t) + c / 2 * np.sin(t)**2)
        assert abs(energy(t) - formula) < 1e-10
    h = 1e-3
    curvature = (energy(h) - 2 * energy(0) + energy(-h)) / h**2
    assert abs(curvature - Nr / 2 * (1 - c)) < 1e-4

# --- Small-N closed forms ---
for c in (0.3, 0.6, 0.9):
    assert abs(exact_gap(2, c) - np.sqrt(1 + c**2)) < 1e-12
    assert abs(exact_gap(3, c) - 1) < 1e-12

# --- Operator lower bound that keeps low states at finite n ---
for N in (10, 50, 200):
    f0 = np.sqrt(N / (N - 1))
    for c in (0.6, 0.9):
        for parity in (0, 1):
            M = dense_block(N, c, parity)
            n = np.arange(parity, N + 1, 2)
            rest = M - (1 - c * f0) * np.diag(n) + c * f0 / 2 * np.eye(len(n))
            assert np.linalg.eigvalsh(rest)[0] > -1e-10

# --- Large N: limit, 1/N coefficient, and order of the remainder ---
scaled = {}
for c in (0.3, 0.6, 0.9):
    r1, r2 = [(exact_gap(N, c) - rpa(c)) * (N - 1) for N in (2001, 4001)]
    scaled[c] = r2
    assert abs(r2 / slope(c) - 1) < 0.02
    # remainder O(1/N^2) in the gap: the scaled deviation halves
    assert abs((r1 - slope(c)) / (r2 - slope(c)) - 2) < 0.05

# --- Ground-state energy and mean excitation number in the limit ---
Nbig = 4000
e_corr = lowest(Nbig, chi, 0)
assert abs(e_corr - (s - 1) / 2) < 1e-3
mean_n = []
for parity in (0, 1):
    d, e = parity_block(Nbig, chi, parity)
    vec = eigh_tridiagonal(d, e, select='i', select_range=(0, 0))[1][:, 0]
    mean_n.append(vec**2 @ d)
n_limit = [(1 / s - 1) / 2, (3 / s - 1) / 2]
assert np.allclose(mean_n, n_limit, atol=5e-3)

# --- Where RPA becomes the better approximation ---
better = [abs(g - s) < abs(g - 1)
          for g in (exact_gap(N, chi) for N in range(2, 301))]
first = better.index(True)
assert all(better[first:])
N_cross = first + 2

# --- chi = 1: gap closes as N^(-1/3); finite-size terms are of that order too
g1, g2 = exact_gap(32000, 1.0), exact_gap(64000, 1.0)
exponent = np.log(g2 / g1) / np.log(2)
assert abs(exponent + 1 / 3) < 0.02

print("All energies in units of eps; main case chi =", chi)
print(f"RPA A, B (N=4, collective): {A_coll:.4f}, {B_coll:.4f}")
print(f"RPA collective frequency: {w_pos[0]:.6f}")
print(f"RPA other {len(w_pos)-1} modes (N=4): {w_pos[1]:.6f}")
print(f"TDA frequency: {A_coll:.6f}")
ratio = (w_pos[0] - A_coll) / B_coll
print(f"RPA amplitude ratio Y/X (dimensionless): {ratio:.6f}")
print("N, V, exact gap, RPA minus exact, TDA minus exact:")
for N in (2, 3, 4, 10, 30, 100, 300, 1000, 4000):
    g = exact_gap(N, chi)
    print(f"  {N:5d} {chi/(N-1):.6f} {g:.6f} {s-g:+.6f} {1-g:+.6f}")
print(f"Smallest N with RPA closer than TDA (tested to 300): {N_cross}")
print(f"1/(N-1) coefficient, formula: {slope(chi):.6f}")
print(f"(exact gap - RPA)*(N-1) at N=4001: {scaled[chi]:.6f}")
print(f"Correlation energy, exact N=4000: {e_corr:.6f}")
print(f"Correlation energy, boson limit: {(s-1)/2:.6f}")
print(f"Mean n, ground state, N=4000 / limit: "
      f"{mean_n[0]:.6f} / {n_limit[0]:.6f}")
print(f"Mean n, excited state, N=4000 / limit: "
      f"{mean_n[1]:.6f} / {n_limit[1]:.6f}")
print(f"chi=0.9: RPA {rpa(0.9):.6f}, 1/(N-1) coefficient {slope(0.9):.6f}")
for N in (10, 100, 1000):
    print(f"  chi=0.9, N={N}: exact gap {exact_gap(N, 0.9):.6f}")
for N in (10, 100, 1000):
    print(f"  chi=1.0, N={N}: exact gap {exact_gap(N, 1.0):.6f}")
print(f"chi=1: local exponent of gap in N, N=32000 to 64000: {exponent:.4f}")
print("checks complete")
```

The run ends like this:

```
Traceback (most recent call last):
  File "check.py", line 154, in <module>
    assert abs((r1 - slope(c)) / (r2 - slope(c)) - 2) < 0.05
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

The author's reading of the failure: The failed test asks the scaled deviation (exact gap − RPA)(N−1) − coefficient to halve when N−1 doubles, which holds only once higher powers of 1/N are negligible. The traceback does not name χ, but near χ=1 the expansion parameter is 1/(N s³), with s=√(1−χ²), and a quartic-oscillator estimate puts the ratio at χ=0.9 near 1.92 for the old sizes N=2001 and 4001, outside the allowed 2 ± 0.05. The pair of sizes is now N−1 = 2000/s³ (rounded) and its double, for this test and for the coefficient test beside it; both tolerances and all three χ values are unchanged. The program now also prints the halving ratios, including the one for χ=0.9 at the old sizes, so that this diagnosis can be checked.

Repair:

```diff
@@ -145,12 +145,25 @@
             assert np.linalg.eigvalsh(rest)[0] > -1e-10
 
+
 # --- Large N: limit, 1/N coefficient, and order of the remainder ---
-scaled = {}
+def scaled_error(N, c):
+    return (exact_gap(N, c) - rpa(c)) * (N - 1)
+
+
+def halving_ratio(M, c):
+    """Deviation from the 1/(N-1) coefficient at N-1 = M over that at 2M."""
+    return ((scaled_error(M + 1, c) - slope(c))
+            / (scaled_error(2 * M + 1, c) - slope(c)))
+
+
+# The expansion parameter near chi = 1 is 1/(N*s^3), so N is scaled with s^-3.
+sizes, ratios = {}, {}
 for c in (0.3, 0.6, 0.9):
-    r1, r2 = [(exact_gap(N, c) - rpa(c)) * (N - 1) for N in (2001, 4001)]
-    scaled[c] = r2
-    assert abs(r2 / slope(c) - 1) < 0.02
-    # remainder O(1/N^2) in the gap: the scaled deviation halves
-    assert abs((r1 - slope(c)) / (r2 - slope(c)) - 2) < 0.05
+    M = int(round(2000 / rpa(c)**3))
+    sizes[c] = 2 * M + 1
+    ratios[c] = halving_ratio(M, c)
+    assert abs(scaled_error(sizes[c], c) / slope(c) - 1) < 0.02
+    # a remainder O(1/N^2) in the gap makes the scaled deviation halve
+    assert abs(ratios[c] - 2) < 0.05
 
 # --- Ground-state energy and mean excitation number in the limit ---
@@ -173,5 +186,5 @@
 N_cross = first + 2
 
-# --- chi = 1: gap closes as N^(-1/3); finite-size terms are of that order too
+# --- chi = 1: the gap closes as N^(-1/3), with relative corrections N^(-1/3) ---
 g1, g2 = exact_gap(32000, 1.0), exact_gap(64000, 1.0)
 exponent = np.log(g2 / g1) / np.log(2)
@@ -183,6 +196,6 @@
 print(f"RPA other {len(w_pos)-1} modes (N=4): {w_pos[1]:.6f}")
 print(f"TDA frequency: {A_coll:.6f}")
-ratio = (w_pos[0] - A_coll) / B_coll
-print(f"RPA amplitude ratio Y/X (dimensionless): {ratio:.6f}")
+amplitude = (w_pos[0] - A_coll) / B_coll
+print(f"RPA amplitude ratio Y/X (dimensionless): {amplitude:.6f}")
 print("N, V, exact gap, RPA minus exact, TDA minus exact:")
 for N in (2, 3, 4, 10, 30, 100, 300, 1000, 4000):
@@ -191,5 +204,9 @@
 print(f"Smallest N with RPA closer than TDA (tested to 300): {N_cross}")
 print(f"1/(N-1) coefficient, formula: {slope(chi):.6f}")
-print(f"(exact gap - RPA)*(N-1) at N=4001: {scaled[chi]:.6f}")
+print(f"(exact gap - RPA)*(N-1) at N={sizes[chi]}: "
+      f"{scaled_error(sizes[chi], chi):.6f}")
+for c in ratios:
+    print(f"Halving ratio, chi={c}, larger N={sizes[c]}: {ratios[c]:.4f}")
+print(f"Halving ratio, chi=0.9, larger N=4001: {halving_ratio(2000, 0.9):.4f}")
 print(f"Correlation energy, exact N=4000: {e_corr:.6f}")
 print(f"Correlation energy, boson limit: {(s-1)/2:.6f}")
```

Output now:

```
All energies in units of eps; main case chi = 0.6
RPA A, B (N=4, collective): 1.0000, -0.6000
RPA collective frequency: 0.800000
RPA other 15 modes (N=4): 0.979796
TDA frequency: 1.000000
RPA amplitude ratio Y/X (dimensionless): 0.333333
N, V, exact gap, RPA minus exact, TDA minus exact:
      2 0.600000 1.166190 -0.366190 -0.166190
      3 0.300000 1.000000 -0.200000 +0.000000
      4 0.200000 0.950411 -0.150411 +0.049589
     10 0.066667 0.865692 -0.065692 +0.134308
     30 0.020690 0.824193 -0.024193 +0.175807
    100 0.006061 0.807657 -0.007657 +0.192343
    300 0.002007 0.802599 -0.002599 +0.197401
   1000 0.000601 0.800785 -0.000785 +0.199215
   4000 0.000150 0.800197 -0.000197 +0.199803
Smallest N with RPA closer than TDA (tested to 300): 7
1/(N-1) coefficient, formula: 0.787500
(exact gap - RPA)*(N-1) at N=7813: 0.787097
Halving ratio, chi=0.3, larger N=4609: 1.9990
Halving ratio, chi=0.6, larger N=7813: 1.9979
Halving ratio, chi=0.9, larger N=48299: 1.9953
Halving ratio, chi=0.9, larger N=4001: 1.9472
Correlation energy, exact N=4000: -0.100007
Correlation energy, boson limit: -0.100000
Mean n, ground state, N=4000 / limit: 0.124952 / 0.125000
Mean n, excited state, N=4000 / limit: 1.374408 / 1.375000
chi=0.9: RPA 0.435890, 1/(N-1) coefficient 9.072939
  chi=0.9, N=10: exact gap 0.716488
  chi=0.9, N=100: exact gap 0.499627
  chi=0.9, N=1000: exact gap 0.444490
  chi=1.0, N=10: exact gap 0.660397
  chi=1.0, N=100: exact gap 0.334115
  chi=1.0, N=1000: exact gap 0.164065
chi=1: local exponent of gap in N, N=32000 to 64000: -0.3286
checks complete
```
